# Why drain coupling peaks at mid-film in a double-gate transistor

A calculation of off-state leakage in a double-gate transistor has to choose the line through the film along which the source-to-drain barrier is evaluated. Along the film surface, next to the gate insulator, the drain appears better screened than along the middle of the film. For the silicon film treated below, with source and drain idealized as planes of fixed potential, the surface line gives a barrier lowering of 47 mV per volt of drain bias and the centre line gives 80 mV/V. The ratio of these numbers follows from one transverse mode of Laplace's equation.

## The model and the quantity to compare

Let $x$ run across the film, with $x=0$ at its middle, and let $y$ run from the source at $y=0$ to the drain at $y=L$. The film has thickness $t_s=2a$ and permittivity $\epsilon_s$. On each side lies an insulator of thickness $d$ and permittivity $\epsilon_{ox}$, followed by a gate at $|x|=a+d$. Both gates are held at the same fixed potential, and nothing varies in the third direction.

The potential obeys $\nabla\cdot(\epsilon\nabla\phi)=-\rho$. In subthreshold the mobile charge is neglected, and the remaining fixed charge does not depend on the drain voltage $V_D$. Differentiating with respect to $V_D$ removes $\rho$. The drain coupling $D=\partial\phi/\partial V_D$ therefore satisfies

$$\nabla\cdot(\epsilon\nabla D)=0,$$

with $D=0$ on the gates and the source, whose potentials are fixed. At the drain plane I take $D=1$ across the film and a linear fall from 1 to 0 across each insulator. The linear fall is a model of the region beside the drain.

The result derived below, that the drain acts most strongly at mid-film, is a statement about $D$, the response to the drain. It is not a statement about $\phi$, which also contains the part set by gate bias and doping. A gate bias that accumulates carriers at the surfaces can put the current there while $D$ still peaks at the centre.

## Why the centre responds most

Far enough from the drain, $D$ grows towards it with a single length $\lambda$, so that $D_{yy}=D/\lambda^2>0$. Laplace's equation in the film then requires

$$D_{xx}=-D_{yy}=-D/\lambda^2<0.$$

The transverse profile is concave. Since it is also symmetric, its maximum is at $x=0$. Physically, field lines that enter the film from the drain bend away and end on the gates, which hold $D$ at zero. The centre is the part of the film farthest from both gates.

Close to the drain many modes contribute and this argument is not enough. A maximum principle covers the whole channel. For $x>0$ define $w=-\epsilon D_x$, which is positive where $D$ falls towards the gate. Within each layer $w$ is harmonic, because derivatives of harmonic functions are harmonic. At the interface $w$ is continuous, since it is the normal displacement. Also

$$\frac{w_x}{\epsilon}=-D_{xx}=D_{yy},$$

which is continuous because $D$ is continuous all along the interface. These facts together state that $\nabla\cdot(\epsilon^{-1}\nabla w)=0$, an equation whose solutions take their extremes on the boundary. The boundary values are as follows.

- At $x=0$, $w=0$ by symmetry.
- At the source $D=0$ for all $x$, so $w=0$.
- At the gate $D$ has fallen to zero from non-negative values, so $w\ge0$.
- At the drain $w=0$ in the film and $w=\epsilon_{ox}/d$ in the insulator.

The jump at the drain end of the interface is finite and does not spoil the principle. Hence $w>0$ inside, and $D$ decreases from mid-film to gate on every cross-section between source and drain.

The argument needs a drain profile that does not rise away from the centre. If the imposed film profile is instead $0.4+0.6(x/a)^2$, the surface leads next to the drain. In the numerical solution for the example below, the centre leads beyond about 1.5 nm from the drain (the first point of the 0.1 nm mesh where it does so is at 1.6 nm), and at mid-channel the surface-to-centre ratio is 0.587, close to the 0.586 found with the flat profile. By then the transverse profile has lost most of its memory of the drain's shape. The size of the response has not: at the centre it is 0.58 of the value for the flat profile.

## The lowest mode and its ratio

Insert $D=f(x)g(y)$ into Laplace's equation and divide by $fg$. The two terms depend on different variables, so each is constant: $f''=-k^2f$ and $g''=k^2g$, with $k=1/\lambda$. The same $k$ applies in film and insulator because $g(y)$ must match all along the interface.

In the film the even solution, normalized to 1 at the centre, is $f=\cos kx$. In the upper insulator the solution that vanishes at the gate and equals $\cos ka$ at the interface is

$$f=\cos(ka)\,\frac{\sin k(a+d-x)}{\sin kd}.$$

Continuity of $\epsilon f'$ at $x=a$ gives

$$-\epsilon_s k\sin ka=-\epsilon_{ox}k\cos(ka)\cot(kd).$$

Dividing by $-k\,\epsilon_s\cos(ka)\cot(kd)$ yields the scale-length equation

$$\tan\frac{t_s}{2\lambda}\,\tan\frac{d}{\lambda}=\frac{\epsilon_{ox}}{\epsilon_s}.$$

As $k$ rises from zero, the left side grows steadily from 0 to infinity before either angle passes $\pi/2$. There is one root in that range. It is the smallest $k$ and gives the largest $\lambda$. The surface-to-centre ratio is the film solution at $x=a$:

$$r=\frac{f(a)}{f(0)}=\cos\frac{t_s}{2\lambda}.$$

Since $\tan ka=(\epsilon_{ox}/\epsilon_s)\cot kd$, the identity $\cos\theta=(1+\tan^2\theta)^{-1/2}$ gives the equivalent form

$$r=\left[1+\left(\frac{\epsilon_{ox}}{\epsilon_s}\right)^2\cot^2\frac{d}{\lambda}\right]^{-1/2}.$$

Within this mode $r$ does not depend on $V_D$, $L$ or $y$.

## Thin, thick and high-permittivity insulators

With film and permittivities fixed, a larger $d$ must be offset by a smaller $k$, so $ka$ falls and $r$ rises. For a very thick insulator $k<\pi/(2d)$ forces $ka\to0$ and $r\to1$: the gates are too remote to shape the film potential. For a very thin one $ka\to\pi/2$. Then $r=\cos ka\approx\cot ka=(\epsilon_s/\epsilon_{ox})\tan kd$, and with $k\approx\pi/(2a)$,

$$r\approx\frac{\pi\,\epsilon_s d}{2\,\epsilon_{ox}a}\to0.$$

The surface is pinned to the gate while the centre still responds.

A simpler estimate replaces the cosine by a parabola, $D\approx c(1-bx^2)$, and the insulator by a parallel-plate capacitor. The surface condition is $\epsilon_s(2bac)=\epsilon_{ox}cr/d$, with $r=1-ba^2$. Multiplying by $a/(2\epsilon_sc)$ gives $ba^2=r\,\epsilon_{ox}t_s/(4\epsilon_sd)$, and therefore

$$r_{par}=\frac{1}{1+\epsilon_{ox}t_s/(4\epsilon_sd)}.$$

At the centre $D_{yy}=-D_{xx}=2bc$, so $\lambda_{par}=(2b)^{-1/2}=a/\sqrt{2(1-r_{par})}$. The estimate is good when the profile is nearly flat and the insulator is also much thinner than $\lambda$.

The capacitor picture also shows what equal capacitance leaves out. Multiplying the matching condition by $k$ gives

$$\epsilon_s k\tan ka=\frac{\epsilon_{ox}}{d}\,(kd\cot kd).$$

The last factor tends to 1 for $kd\to0$ and decreases as $kd$ grows. At fixed capacitance $\epsilon_{ox}/d$, a physically thicker insulator clamps the surface less, because the field inside it also spreads along the channel.

## A silicon film

Take $t_s=8$ nm, $d=1$ nm and $L=20$ nm, with relative permittivities 11.7 for silicon and 3.9 for SiO$_2$, at 300 K. The smallest root gives $\lambda=4.23$ nm, so $ka=4/4.232=0.945$ and

$$r=\cos0.945=0.586.$$

Diagonalizing the discretized transverse equation, which does not use the matching formula, gives the same four digits, 0.5856. The parabola gives $r_{par}=1/(1+31.2/46.8)=0.600$ and $\lambda_{par}=4/\sqrt{0.8}=4.47$ nm, which are 2% and 6% above the mode values. The error in $\lambda$ matters more, since it enters an exponential: $e^{-L/2\lambda}$ becomes 14% too large.

For insulators of 0.5, 1, 2 and 4 nm, all else fixed, $r$ is 0.40, 0.59, 0.75 and 0.87. An insulator of relative permittivity 20 and thickness 5.13 nm has the same capacitance as 1 nm of SiO$_2$, but gives $\lambda=4.99$ nm and $r=0.696$.

## How strongly the drain excites the mode

The transverse modes obey $(\epsilon f_n')'=-k_n^2\epsilon f_n$. Multiply by $f_m$, subtract the same expression with $m$ and $n$ exchanged, and integrate from centre to gate. The boundary terms vanish, leaving $(k_m^2-k_n^2)\int\epsilon f_mf_n\,dx=0$. The modes are orthogonal with weight $\epsilon$, so the lowest one has amplitude $A=\int\epsilon hf\,dx/\int\epsilon f^2dx$, where $h(x)$ is the drain profile.

With $s=a+d-x$ in the insulator, where $h=s/d$, the numerator is

$$\frac{\epsilon_s\sin ka}{k}+\frac{\epsilon_{ox}\cos ka}{d\sin kd}\left[\frac{\sin kd}{k^2}-\frac{d\cos kd}{k}\right]=\frac{\epsilon_{ox}\cos ka}{k^2d}.$$

The first and last terms cancel by the matching condition. The denominator is

$$\epsilon_s\left[\frac a2+\frac{\sin2ka}{4k}\right]+\epsilon_{ox}\frac{\cos^2ka}{\sin^2kd}\left[\frac d2-\frac{\sin2kd}{4k}\right],$$

and its two sine terms cancel for the same reason. Hence

$$A=\frac{2\epsilon_{ox}\cos ka}{k^2d\left[\epsilon_sa+\epsilon_{ox}d\cos^2(ka)/\sin^2(kd)\right]},$$

which is 1.149 here. The longitudinal factor that is 0 at the source and 1 at the drain is $\sinh ky/\sinh kL$. At mid-channel it equals $1/[2\cosh(L/2\lambda)]$, so the centre coupling is $1.149/(2\cosh2.363)=0.107$. The two-dimensional numerical solution also gives 0.107 at the centre, and 0.063 at the surface.

Higher modes have larger $k_n$ and die out faster. In the two-dimensional solution the surface-to-centre ratio starts at 1 on the drain plane, is 0.75, 0.67 and 0.61 at distances of 1, 2 and 4 nm, and reaches 0.586 at mid-channel.

## From coupling to barrier

Let $\phi_0=0.45$ eV be the barrier of a very long channel, measured from the source band edge and flat across the undoped film. The source pulls the electron energy down by $P=\phi_0$ at its plane, and the drain by $Q=\phi_0+eV_D$ at its own. Beside the source I take the same linear fall across each insulator as beside the drain, so both ends excite the mode with the same amplitude $A$. By linearity the one-mode lowering is

$$\Delta=Af(x)\,\frac{P\sinh k(L-y)+Q\sinh ky}{\sinh kL}.$$

Write the numerator as $\alpha e^{ky}+\beta e^{-ky}$, with $\alpha=(Q-Pe^{-kL})/2$ and $\beta=(Pe^{kL}-Q)/2$. Its minimum, which is the barrier top, is $2\sqrt{\alpha\beta}$. Expanding $4\alpha\beta$ gives

$$\Delta_{top}=Af(x)\,\frac{\sqrt{2PQ\cosh kL-P^2-Q^2}}{\sinh kL}.$$

The top lies inside the channel if $Q<P\cosh kL$ (for $Q\ge P$), which holds here. Its position does not depend on $x$, so barrier lowering inherits the ratio $r$.

Between $V_D=0.05$ and 0.70 V the two-dimensional barrier top falls from 0.3483 to 0.2965 eV at the centre, and from 0.3904 to 0.3600 eV at the surface. Dividing by 0.65 V gives 79.7 and 46.8 mV/V, with ratio 0.59. At 0.70 V the centre barrier is 63.5 meV lower than the surface one. With $k_BT=25.85$ meV, the classical carrier density at the barrier is about 12 times larger at the centre. For this undoped film in subthreshold, the centre line is the better of the two. The effect on the current, which flows through the whole film, depends on the transport picture. For emission over the barrier top, weighting each line by its Boltzmann factor gives an effective lowering of about 73 mV/V, below the centre value. In drift-diffusion transport the current also grows as the barrier narrows with drain bias, and the effective figure is about 81 mV/V, close to the centre value.

## What the model leaves out

**Mobile charge.** With the Fermi level at the source band edge, the density at the centre barrier top is about $3\times10^{14}$ cm$^{-3}$. A source doped to $10^{20}$ cm$^{-3}$ has a higher Fermi level and raises this roughly tenfold. Both values are far below the $9\times10^{17}$ cm$^{-3}$ at which the Debye length equals $\lambda$. A uniform $10^{17}$ cm$^{-3}$, treated as linear screening, shortens the decay length to 4.02 nm but leaves $r$ at 0.586. Screening adds to the longitudinal curvature, while the transverse wavenumber in the film is still set by the surface clamp, which for a thin insulator hardly depends on the decay length.

**Confinement.** Hard walls keep electrons off the surfaces. In a film with (100) faces, silicon's heavy mass across the film is 0.916 $m_e$. The lowest level then lies 14 meV above the centre barrier and its average coupling is 0.96 of the centre value. For the light mass, 0.19 $m_e$, the figures are 39 meV and 0.95. Fins often have (110) sidewalls instead, where the masses across the film are 0.315 and 0.19 $m_e$; the heavier one puts the lowest level at 27 meV. Summing thermally over the levels gives a lowering of about 75 mV/V for each of these masses. For emission over the barrier top the centre line therefore overstates the lowering by about 6%, and it does not give the absolute barrier.

**Contacts.** At a doping of $10^{20}$ cm$^{-3}$ the mid-film field of 1.9 MV/cm at the drain end implies about 1.2 nm of depletion in the contact. This is an estimate for the centre only: the field rises towards the film surface, and in this model it diverges logarithmically at the corner where the interface meets the drain plane. Moving the drain plane back by that much multiplies the coupling at a fixed point well inside the channel by about $e^{-1.22/4.23}=0.75$. Electrons spilling from the source, over an estimated 1.3 nm for a Fermi level at the band edge, shorten the channel. That moves the barrier top towards the drain and raises the drain coupling there. Because the barrier top moves with the channel length, the barrier lowering changes less than the coupling at a fixed point. Lengthening the channel by 1.22 nm multiplies both lowerings by 0.87, and shortening it by 1.29 nm multiplies them by 1.16, while their ratio stays at 0.59. The two shifts oppose each other and nearly cancel for these rough estimates, but neither estimate is firm. The values of 80 and 47 mV/V therefore belong to ideal contact planes, and each contact effect alone moves them by about 15%; the ratio is the more robust result.

**Tunnelling.** Source-to-drain tunnelling through a parabolic barrier top, with transport mass 0.19 $m_e$, raises the current by a factor of about 1.25. The band-to-band window is closed by 0.06 eV, a small margin. A longer channel has a higher barrier, and at the same biases the window opens near $L=30$ nm. The estimated probability of crossing the 1 nm oxide is $10^{-5}$ per attempt with no voltage across it. Beside the drain the model puts 1.15 V across the oxide at high bias, which raises the estimate to $3\times10^{-5}$ for an electron starting 3.1 eV below the oxide band edge on the gate side; for a gate Fermi level at the source level, 0.45 eV lower, it is $1.4\times10^{-5}$. The field there, 11.5 MV/cm, is comparable with the breakdown field of SiO$_2$, so a real device needs a gentler drain edge than this idealized one. A probability per attempt is not yet a leakage current.

The chosen dimensions are roughly those of scaled silicon fin transistors. Such a device may also have a high-permittivity gate stack, a gate over the top of the fin and graded junctions. Replacing the oxide by the single high-permittivity layer considered above moves $r$ from 0.59 to 0.70; a real stack with a thin oxide beneath that layer needs its own matching calculation. The top gate adds a clamp in the third direction and requires a three-dimensional mode. The remaining values are in the numerical output.

## Computed results

```
film, oxide, channel length: 8.0, 1.0, 20.0 nm
relative permittivity film, oxide: 11.7, 3.9
long-channel barrier: 0.45 eV
low, high drain bias: 0.05, 0.70 V
temperature: 300 K; kT: 25.85 meV
scale length lambda: 4.2319 nm
mode phase at surface k*a: 0.9452 rad
mode phase across oxide k*d: 0.2363 rad
surface/centre ratio, formula: 0.5856
surface/centre ratio, diagonalized: 0.5856
parabolic estimate of ratio: 0.6000
parabolic estimate of lambda: 4.4721 nm
ratio for oxide thickness 0.5 nm: 0.4008
ratio for oxide thickness 1.0 nm: 0.5856
ratio for oxide thickness 2.0 nm: 0.7500
ratio for oxide thickness 4.0 nm: 0.8660
high-k permittivity, thickness: 20.0, 5.128 nm
high-k lambda: 4.9913 nm; ratio: 0.6957
lowest-mode amplitude A: 1.1489
mid-channel centre response, 2D: 0.10718 V/V
mid-channel centre response, one mode: 0.10720 V/V
mid-channel surface response, 2D: 0.06282 V/V
mid-channel surface/centre, 2D: 0.5861
2D surface/centre 1 nm from drain: 0.7492
2D surface/centre 2 nm from drain: 0.6667
2D surface/centre 4 nm from drain: 0.6078
surface-peaked drain: centre leads beyond 1.6 nm
surface-peaked drain: mid ratio 0.5873
barrier top at 0.05 V, centre: 0.3483 eV
barrier top at 0.05 V, surface: 0.3904 eV
barrier top at 0.70 V, centre: 0.2965 eV
barrier top at 0.70 V, surface: 0.3600 eV
barrier lowering centre, surface: 79.7, 46.8 mV/V
Boltzmann factor centre/surface, high bias: 11.64
barrier-top position from source: 8.0 nm
density at centre barrier top: 2.86e+14 cm^-3
density with Debye length = lambda: 9.33e+17 cm^-3
ratio with uniform 1e+17 cm^-3: 0.5861
decay length with that density: 4.0244 nm
source spill-over distance, estimate: 1.29 nm
mass 0.916 m_e: level above centre 13.6 meV
mass 0.916 m_e: mean/centre coupling 0.9611
mass 0.190 m_e: level above centre 39.3 meV
mass 0.190 m_e: mean/centre coupling 0.9479
source-drain tunnelling current factor: 1.252
centre field at drain: 1.89 MV/cm
contact doping: 1e+20 cm^-3; depletion: 1.22 nm
oxide barrier, mass: 3.1 eV, 0.4 m_e
gate-oxide tunnelling probability: 1.11e-05
silicon gap used: 1.12 eV
band-to-band window (negative = closed): -0.060 eV
```
